# Canonical versus Fermi-Dirac occupations for a fixed number of noninteracting electrons: test program

```python
# Canonical versus grand-canonical (Fermi-Dirac, FD) occupations of noninteracting fermions.
# Symbols: eps_i level energies (eV), beta = 1/kT, x_i = exp(-beta eps_i), Z_N canonical partition
# function, n_i canonical occupation, f_i FD occupation, alpha = beta*mu, P(N) grand-canonical
# number distribution, k2 = sum f(1-f), k3 = sum f(1-f)(1-2f), entropies in k_B.
# Results under test:
#  Z_N = (1/N) sum_k (-1)^(k+1) Z_1(k beta) Z_(N-k);  n_i = sum_k (-1)^(k+1) x_i^k Z_(N-k)/Z_N;
#  n_i(N) = x_i Z_(N-1)/Z_N (1 - n_i(N-1));  logit n is steeper than -beta eps, so no mu gives n;
#  U_can < U_GC, S_can < S_bin[n] < S_bin[f];  gap Delta (canonical) versus Delta/2 (FD) at low T;
#  n - f = -f''/(2 k2) + f' k3/(2 k2^2) + O(1/k2^2).
# References are explicit sums over occupation-number states.
import itertools
import numpy as np
import mpmath as mp
import sympy as sp
from scipy.constants import physical_constants as pc
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, gammaln, xlogy
import pyscf.scf.hf
from pyscf import gto, dft

pyscf.scf.hf.MUTE_CHKFILE = True
mp.mp.dps = 60
HARTREE = pc['Hartree energy in eV'][0]
KB = pc['Boltzmann constant in eV/K'][0]
BOHR_A = pc['Bohr radius'][0] * 1e10


def z_recursion(x, N):
    Z = [x[0] ** 0]
    for m in range(1, N + 1):
        Z.append(sum((-1) ** (k + 1) * sum(t ** k for t in x) * Z[m - k]
                     for k in range(1, m + 1)) / m)
    return Z


def recursion_occ(eps, beta, N):
    x = [mp.exp(-mp.mpf(beta) * mp.mpf(float(e))) for e in eps]
    Z = z_recursion(x, N)
    n = [sum((-1) ** (k + 1) * t ** k * Z[N - k] for k in range(1, N + 1)) / Z[N] for t in x]
    return np.array([float(v) for v in Z]), np.array([float(v) for v in n])


def z_level_by_level(x):
    a = np.array([1.0])
    for t in x:
        a = np.append(a, 0.0) + t * np.append(0.0, a)
    return a


def enumerate_states(eps, beta, N):
    M = len(eps)
    occ = np.array([[1.0 if i in c else 0.0 for i in range(M)]
                    for c in itertools.combinations(range(M), N)])
    w = np.exp(-beta * occ @ eps)
    p = w / w.sum()
    return w.sum(), p @ occ, occ.T @ (p[:, None] * occ), -xlogy(p, p).sum()


def fermi(eps, beta, N):
    a = brentq(lambda al: expit(al - beta * eps).sum() - N, beta * eps.min() - 60,
               beta * eps.max() + 60, xtol=1e-14, rtol=1e-14)
    return a, expit(a - beta * eps)


def s_bin(n):
    return -(xlogy(n, n) + xlogy(1 - n, 1 - n)).sum()


def logit(n):
    return np.log(n / (1 - n))


def correction(f, deg, with_k3=True):
    f1 = f * (1 - f)
    f2 = f1 * (1 - 2 * f)
    k2, k3 = deg @ f1, deg @ f2
    return -f2 / (2 * k2) + (f1 * k3 / (2 * k2 ** 2) if with_k3 else 0.0)


def lnbinom(m, k):
    return gammaln(m + 1) - gammaln(k + 1) - gammaln(m - k + 1)


# ---- induction identity behind log-concavity
am2, am1, a0, ap1, t = sp.symbols('am2 am1 a0 ap1 t')
lhs = (a0 + t * am1) ** 2 - (am1 + t * am2) * (ap1 + t * a0)
rhs = (a0 ** 2 - am1 * ap1) + t * (a0 * am1 - ap1 * am2) + t ** 2 * (am1 ** 2 - am2 * a0)
assert sp.expand(lhs - rhs) == 0

# ---- general tests on eight irregular levels
M, beta = 8, 1.3
eps = np.array([0.0, 0.31, 0.74, 0.98, 1.62, 1.87, 2.45, 3.1])
x = np.exp(-beta * eps)
ref = [enumerate_states(eps, beta, N) for N in range(M + 1)]
Zall = np.array([r[0] for r in ref])
nall = np.array([r[1] for r in ref])
assert np.allclose(z_level_by_level(x), Zall, rtol=1e-12, atol=0)
assert np.all(Zall[1:-1] ** 2 > Zall[:-2] * Zall[2:])
phis = 2 * np.pi * np.arange(M + 1) / (M + 1)
for N in range(1, M + 1):
    Z, n = recursion_occ(eps, beta, N)
    assert abs(Z[N] / Zall[N] - 1) < 1e-12 and np.allclose(n, nall[N], rtol=1e-11, atol=0)
    loo = np.array([x[i] * z_level_by_level(np.delete(x, i))[N - 1] for i in range(M)]) / Zall[N]
    assert np.allclose(loo, nall[N], rtol=1e-11, atol=0)
    a = x * Zall[N - 1] / Zall[N]
    assert np.allclose(a * (1 - nall[N - 1]), nall[N], rtol=1e-10, atol=0)
    assert np.all(nall[N - 1] < a / (1 + a)) and np.all(a / (1 + a) < nall[N])
for N in range(1, M):
    ZN, n, pair, S = ref[N]
    al, f = fermi(eps, beta, N)
    for i, j in itertools.combinations(range(M), 2):
        e2 = np.concatenate(([0.0], z_level_by_level(np.delete(x, [i, j])), [0.0]))
        gap_lc = e2[N] ** 2 - e2[N - 1] * e2[N + 1]
        left = x[j] * n[i] * (1 - n[j]) - x[i] * n[j] * (1 - n[i])
        assert abs(left - (x[i] - x[j]) * x[i] * x[j] * gap_lc / ZN ** 2) < 1e-12
        assert logit(n[i]) - logit(n[j]) > beta * (eps[j] - eps[i])
        assert abs(pair[i, j] - (x[i] * n[j] - x[j] * n[i]) / (x[i] - x[j])) < 1e-12
        assert pair[i, j] - n[i] * n[j] < 0
    sgn = np.sign(n - f)
    assert sgn[0] > 0 and sgn[-1] < 0 and np.count_nonzero(np.diff(sgn)) == 1
    assert eps @ n < eps @ f
    assert abs(S - (np.log(ZN) + beta * eps @ n)) < 1e-11
    assert S < s_bin(n) < s_bin(f)
    w = np.exp(al * np.arange(M + 1)) * Zall
    P = w / w.sum()
    assert abs(w.sum() / np.prod(1 + np.exp(al) * x) - 1) < 1e-12
    assert np.allclose(P @ nall, f, atol=1e-12)
    dN = np.arange(M + 1) - N
    assert abs(P @ dN ** 2 - (f * (1 - f)).sum()) < 1e-11
    assert abs(P @ dN ** 3 - (f * (1 - f) * (1 - 2 * f)).sum()) < 1e-11
    F_gc = eps @ f - s_bin(f) / beta
    assert abs(-np.log(ZN) / beta - (F_gc - np.log(P[N]) / beta)) < 1e-11
    fac = 1 - f[:, None] + f[:, None] * np.exp(1j * phis)
    W = np.exp(-1j * N * phis) * fac.prod(axis=0)
    proj = (W * f[:, None] * np.exp(1j * phis) / fac).sum(axis=1) / W.sum()
    assert np.allclose(proj, n, atol=1e-11)

# ---- degenerate pair, one electron
_, nd, _, Sd = enumerate_states(np.zeros(2), 1.0, 1)
_, fd = fermi(np.zeros(2), 1.0, 1)
assert np.allclose(nd, fd) and abs(Sd - np.log(2)) < 1e-12 and abs(s_bin(fd) - 2 * np.log(2)) < 1e-12
print(f"degenerate pair N=1: n = {nd[0]:.3f}, f = {fd[0]:.3f}, S_can = {Sd:.4f} kB, S_FD = {s_bin(fd):.4f} kB")

# ---- large-system correction on three g-fold levels holding g electrons
lev = np.array([0.0, 1.0, 2.5])
_, f3 = fermi(lev, 1.0, 1)
res = []
for g in (200, 400):
    k1, k2_ = np.meshgrid(np.arange(g + 1), np.arange(g + 1), indexing='ij')
    ok = k1 + k2_ <= g
    k1, k2_ = k1[ok], k2_[ok]
    k0 = g - k1 - k2_
    lw = lnbinom(g, k0) + lnbinom(g, k1) + lnbinom(g, k2_) - k1 * lev[1] - k2_ * lev[2]
    p = np.exp(lw - lw.max())
    p /= p.sum()
    n3 = np.array([p @ k0, p @ k1, p @ k2_]) / g
    deg = g * np.ones(3)
    c = correction(f3, deg)
    res.append(np.abs(n3 - f3 - c).max())
    assert res[-1] < 0.03 * np.abs(c).max()
    assert np.abs(n3 - f3 - correction(f3, deg, False)).max() > 10 * res[-1]
assert 3.5 < res[0] / res[1] < 4.5

# ---- cancellation in the alternating recursion
ladder = np.arange(12.0)
for kT_l in (5.0, 0.25):
    exact = recursion_occ(ladder, 1 / kT_l, 6)[0][6]
    xl = np.exp(-ladder / kT_l)
    naive, stable = z_recursion(list(xl), 6)[6], z_level_by_level(xl)[6]
    assert abs(exact / enumerate_states(ladder, 1 / kT_l, 6)[0] - 1) < 1e-12
    assert abs(stable / exact - 1) < 1e-12
    if kT_l > 1:
        assert abs(naive / exact - 1) < 1e-10
    else:
        assert abs(naive / exact - 1) > 0.1 and abs(naive - exact) < 1e-14
    print(f"ladder 0..11 eV, N=6, kT={kT_l} eV: Z6 exact {exact:.4e}, alternating {naive:.4e}, by level {stable:.4e}")
print(f"ladder low-T scaling of the loss, prefactor not included, exp(beta(E0-N eps_min)) at kT=0.25 eV: {np.exp(ladder[:6].sum() / 0.25):.2e}")


# ---- worked example: H3+, LDA (Slater + VWN5) / cc-pVDZ
def h3(R):
    mol = gto.M(atom=[('H', (0, 0, 0)), ('H', (R, 0, 0)), ('H', (R / 2, R * np.sqrt(3) / 2, 0))],
                unit='Bohr', basis='cc-pvdz', charge=1, verbose=0)
    mf = dft.RKS(mol)
    mf.xc, mf.chkfile, mf.conv_tol = 'lda,vwn', None, 1e-10
    mf.kernel()
    assert mf.converged
    return mf


R = round(minimize_scalar(lambda r: h3(r).e_tot, bounds=(1.4, 2.1), method='bounded',
                          options={'xatol': 2e-4}).x, 3)
assert 1.45 < R < 2.05
mo = h3(R).mo_energy * HARTREE
assert abs(mo[1] - mo[2]) < 0.01 and mo[3] - mo[2] > 1.0
e_a, e_e = mo[0], 0.5 * (mo[1] + mo[2])
D = e_e - e_a
print(f"H3+ side R = {R:.3f} bohr = {R * BOHR_A:.4f} angstrom")
print(f"eps(1a1') = {e_a:.3f} eV, eps(1e') = {e_e:.3f} eV, next = {mo[3]:.3f} eV")
print(f"gap Delta = {D:.4f} eV, Delta/2 = {D / 2:.4f} eV; energies below measured from 1a1'")
six = np.array([0, 0, D, D, D, D])
kT = 2.0
b = 1 / kT
y = np.exp(-b * D)
Z, n = recursion_occ(six, b, 2)
Zb, nb, pair, S = enumerate_states(six, b, 2)
al, f = fermi(six, b, 2)
assert abs(Zb / (1 + 8 * y + 6 * y * y) - 1) < 1e-12 and np.allclose(n, nb, rtol=1e-11, atol=0)
assert abs(nb[2] / ((2 * y + 3 * y * y) / (1 + 8 * y + 6 * y * y)) - 1) < 1e-11
assert abs(np.exp(al) / ((-y + np.sqrt(y * y + 8 * y)) / (4 * y)) - 1) < 1e-10
print(f"kT = {kT} eV, T = {kT / KB:.0f} K, beta*Delta = {b * D:.4f}, y = {y:.5e}")
print(f"Z1(beta) = {Z[1]:.6f}, Z1(2beta) = {np.exp(-2 * b * six).sum():.6f}, Z2 = {Z[2]:.6f}")
print(f"canonical: n_a = {n[0]:.6f}, n_e = {n[2]:.5e}, electrons in e' = {4 * n[2]:.5e}")
print(f"FD: z = {np.exp(al):.4f}, mu = {al * kT:.4f} eV, f_a = {f[0]:.6f}, f_e = {f[2]:.5e}")
print(f"FD electrons in e' = {4 * f[2]:.5e}, ratio f_e/n_e = {f[2] / n[2]:.3f}")
print(f"low-T forms: 2y = {2 * y:.5e}, sqrt(y/2) = {np.sqrt(y / 2):.5e}")
print(f"level mu_i: a = {kT * logit(n[0]):.4f} eV, e = {D + kT * logit(n[2]):.4f} eV")
Z6 = z_level_by_level(np.exp(-b * six))
print(f"mu_2 = F2-F1 = {kT * np.log(Z6[1] / Z6[2]):.4f} eV, mu_3 = F3-F2 = {kT * np.log(Z6[2] / Z6[3]):.4f} eV")
n1 = recursion_occ(six, b, 1)[1]
f_mu2 = expit(np.log(Z6[1] / Z6[2]) - b * six)
print(f"sandwich a: n(1) = {n1[0]:.5f}, f(mu_2) = {f_mu2[0]:.5f}, n(2) = {n[0]:.5f}")
print(f"sandwich e: n(1) = {n1[2]:.4e}, f(mu_2) = {f_mu2[2]:.4e}, n(2) = {n[2]:.4e}")
print(f"canonical covariance of n_a and n_e = {pair[0, 2] - n[0] * n[2]:.4e}")
print(f"U_can = {six @ n:.5f} eV, U_GC = {six @ f:.5f} eV")
print(f"S_can = {S:.5f} kB, S_bin[n] = {s_bin(n):.5f} kB, S_bin[f] = {s_bin(f):.5f} kB")
P = np.exp(al * np.arange(7)) * Z6
P /= P.sum()
F2, Fg = -kT * np.log(Z[2]), six @ f - kT * s_bin(f)
assert S < s_bin(n) < s_bin(f) and abs(F2 - Fg + kT * np.log(P[2])) < 1e-10
print(f"F_2 = {F2:.5f} eV, Omega+mu N = {Fg:.5f} eV, -kT ln P(2) = {-kT * np.log(P[2]):.5f} eV")
print("P(0..4) = " + ", ".join(f"{v:.5f}" for v in P[:5]))
print(f"n_e(N=1..4) = " + ", ".join(f"{recursion_occ(six, b, m)[1][2]:.5f}" for m in (1, 2, 3, 4)))
k2 = (f * (1 - f)).sum()
print(f"k2 = {k2:.5f}, k3 = {(f * (1 - f) * (1 - 2 * f)).sum():.5f} (per molecule)")
full = np.repeat(mo - e_a, 2)
nf, ff = enumerate_states(full, b, 2)[1], fermi(full, b, 2)[1]
assert np.allclose(recursion_occ(full, b, 2)[1], nf, rtol=1e-10, atol=0)
print(f"all {len(mo)} orbitals: n_e = {nf[2:6].mean():.5e}, f_e = {ff[2:6].mean():.5e}, ratio = {ff[2:6].mean() / nf[2:6].mean():.3f}")

bl, h = 2.0, 1e-2
n_lo = lambda bb: enumerate_states(six, bb, 2)[1][2]
f_lo = lambda bb: fermi(six, bb, 2)[1][2]
assert abs(n_lo(bl) / (2 * np.exp(-bl * D)) - 1) < 1e-3
assert abs(f_lo(bl) / (np.sqrt(0.5) * np.exp(-bl * D / 2)) - 1) < 1e-3
act_c = -(np.log(n_lo(bl + h)) - np.log(n_lo(bl - h))) / (2 * h)
act_g = -(np.log(f_lo(bl + h)) - np.log(f_lo(bl - h))) / (2 * h)
assert abs(act_c / D - 1) < 1e-3 and abs(act_g / (D / 2) - 1) < 1e-3
print(f"kT = {1 / bl} eV: n_e = {n_lo(bl):.4e}, f_e = {f_lo(bl):.4e}, ratio = {f_lo(bl) / n_lo(bl):.3e}")
print(f"kT = {1 / bl} eV: activation energy canonical {act_c:.4f} eV, FD {act_g:.4f} eV")

f2lev = np.array([f[0], f[2]])
resid = {}
for g in (1, 10, 100, 1000, 2000):
    k = np.arange(2 * g + 1)
    lw = lnbinom(2 * g, k) + lnbinom(4 * g, k) - b * D * k
    p = np.exp(lw - lw.max())
    ne = (p @ k) / p.sum() / (4 * g)
    c = correction(f2lev, np.array([2.0 * g, 4.0 * g]))[1]
    resid[g] = ne - f[2] - c
    if g == 1:
        assert abs(ne / n[2] - 1) < 1e-10
    if g <= 1000:
        print(f"g = {g}: k2 = {g * k2:.3f}, n_e = {ne:.5e}, n_e-f_e = {ne - f[2]:.4e}, predicted {c:.4e}")
assert abs(resid[1000]) < 0.02 * abs(correction(f2lev, np.array([2000.0, 4000.0]))[1])
assert 3.7 < resid[1000] / resid[2000] < 4.3
print("all tests passed")
```

Output:

```
degenerate pair N=1: n = 0.500, f = 0.500, S_can = 0.6931 kB, S_FD = 1.3863 kB
ladder 0..11 eV, N=6, kT=5.0 eV: Z6 exact 2.6635e+00, alternating 2.6635e+00, by level 2.6635e+00
ladder 0..11 eV, N=6, kT=0.25 eV: Z6 exact 8.9229e-27, alternating 0.0000e+00, by level 8.9229e-27
ladder low-T scaling of the loss, prefactor not included, exp(beta(E0-N eps_min)) at kT=0.25 eV: 1.14e+26
H3+ side R = 1.751 bohr = 0.9266 angstrom
eps(1a1') = -25.526 eV, eps(1e') = -10.070 eV, next = -1.280 eV
gap Delta = 15.4564 eV, Delta/2 = 7.7282 eV; energies below measured from 1a1'
kT = 2.0 eV, T = 23209 K, beta*Delta = 7.7282, y = 4.40232e-04
Z1(beta) = 2.001761, Z1(2beta) = 2.000001, Z2 = 1.003523
canonical: n_a = 0.998244, n_e = 8.77952e-04, electrons in e' = 3.51181e-03
FD: z = 33.4520, mu = 7.0202 eV, f_a = 0.970974, f_e = 1.45129e-02
FD electrons in e' = 5.80517e-02, ratio f_e/n_e = 16.530
low-T forms: 2y = 8.80463e-04, sqrt(y/2) = 1.48363e-02
level mu_i: a = 12.6860 eV, e = 1.3823 eV
mu_2 = F2-F1 = 1.3810 eV, mu_3 = F3-F2 = 12.6882 eV
sandwich a: n(1) = 0.49956, f(mu_2) = 0.66608, n(2) = 0.99824
sandwich e: n(1) = 2.1992e-04, f(mu_2) = 8.7737e-04, n(2) = 8.7795e-04
canonical covariance of n_a and n_e = -4.3772e-04
U_can = 0.05428 eV, U_GC = 0.89727 eV
S_can = 0.03066 kB, S_bin[n] = 0.05402 kB, S_bin[f] = 0.56602 kB
F_2 = -0.00703 eV, Omega+mu N = -0.23478 eV, -kT ln P(2) = 0.22774 eV
P(0..4) = 0.00079, 0.05321, 0.89237, 0.05245, 0.00116
n_e(N=1..4) = 0.00022, 0.00088, 0.25033, 0.50015
k2 = 0.11358, k3 = 0.00245 (per molecule)
all 15 orbitals: n_e = 8.77936e-04, f_e = 1.44640e-02, ratio = 16.475
kT = 0.5 eV: n_e = 7.5120e-14, f_e = 1.3704e-07, ratio = 1.824e+06
kT = 0.5 eV: activation energy canonical 15.4564 eV, FD 7.7282 eV
g = 1: k2 = 0.114, n_e = 8.77952e-04, n_e-f_e = -1.3635e-02, predicted -5.9776e-02
g = 10: k2 = 1.136, n_e = 7.46406e-03, n_e-f_e = -7.0489e-03, predicted -5.9776e-03
g = 100: k2 = 11.358, n_e = 1.39008e-02, n_e-f_e = -6.1217e-04, predicted -5.9776e-04
g = 1000: k2 = 113.576, n_e = 1.44530e-02, n_e-f_e = -5.9908e-05, predicted -5.9776e-05
all tests passed
```
